# Hydrogen concentration a thin oxide needs to supply its silicon interface: test program

```python
# Result under test: an oxide of thickness L that delivers N hydrogen atoms per
# area to its silicon face needs the mean releasable concentration
#     n = N / (eta * L),
# where eta is the delivered fraction. For eta = 1, N = 1e12 cm^-2, L = 5 nm,
# n = 2e18 cm^-3. Depth x runs from the gate (0) to silicon (L).
# D: diffusion coefficient; a: proton energy drop across the oxide over kT.
# Working units: nm, s, eV, unless a name says otherwise.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import solve_banded, eigh_tridiagonal

NM_PER_CM = 1e7
supply_cm2 = 1e12
L = 5.0
D = 1.0
temperature = 400.0
field_MV_cm = 5.0
trap_length = 10.0
pair_radius = 0.3
quantum_H = 0.1
pile_length = 1.0
dead_layer = 0.5
thickness_error = 0.2
square_side = 50.0
density_g_cm3 = 2.2
molar_mass = 60.08
permittivity_ratio = 3.9
hop_sites = 17

kT = const.k * temperature / const.e
supply_nm2 = supply_cm2 / NM_PER_CM**2


def required(eta, thickness=L):
    """Mean concentration in cm^-3."""
    return supply_cm2 / (eta * thickness / NM_PER_CM)


def lattice(profile, a=0.0, gate_absorbs=True, trap_rate=0.0, steps=8000):
    """Hopping master equation, integrated over all time.
    Returns initial atoms per area, atoms delivered to silicon,
    and mean residence time in the oxide."""
    h = L / steps
    x = h * np.arange(1, steps)
    start = profile(x) * h
    up = np.full(steps - 1, D / h**2 * np.exp(a / (2 * steps)))
    down = np.full(steps - 1, D / h**2 * np.exp(-a / (2 * steps)))
    if not gate_absorbs:
        down[0] = 0.0
    bands = np.zeros((3, steps - 1))
    bands[0, 1:] = -down[1:]
    bands[1] = up + down + trap_rate
    bands[2, :-1] = -up[:-1]
    residence = solve_banded((1, 1), bands, start)
    return start.sum(), up[-1] * residence[-1], residence.sum() / start.sum()


def uniform(x):
    return np.ones_like(x)


def gate_pile(x):
    return np.exp(-x / pile_length)


def middle_peak(x):
    return np.exp(-((x - L / 2) / 0.7)**2)


# Complete delivery: required mean found from the arriving flux, for any shape.
n_full = required(1.0)
for shape in (uniform, gate_pile, middle_peak):
    mean_value = quad(lambda x: float(shape(np.array(x))), 0, L)[0] / L
    delivered = lattice(shape, gate_absorbs=False)[1]
    n_from_flux = supply_nm2 / delivered * mean_value * NM_PER_CM**3
    # The grid leaves out half a cell at each face.
    assert abs(n_from_flux / n_full - 1) < 5e-3

# Absorbing gate without field: delivered fraction is mean depth over L.
eta_half = 0.5
eta_pile = (quad(lambda x: x * np.exp(-x / pile_length), 0, L)[0]
            / quad(lambda x: np.exp(-x / pile_length), 0, L)[0] / L)
for shape, eta in ((uniform, eta_half), (gate_pile, eta_pile)):
    total, delivered, _ = lattice(shape)
    assert abs(delivered / total / eta - 1) < 5e-3

# Absorbing gate with a field acting on protons.
voltage = field_MV_cm * 1e6 * L / NM_PER_CM
a = voltage / kT


def eta_field(drop):
    return 1 / (1 - np.exp(-drop)) - 1 / drop


eta_toward, eta_away = eta_field(a), eta_field(-a)
for drop, eta in ((a, eta_toward), (-a, eta_away), (2.0, eta_field(2.0))):
    total, delivered, _ = lattice(uniform, drop)
    assert abs(delivered / total / eta - 1) < 1e-2

# Atomic-size hops: site probabilities still follow from detailed balance.
hop_length = L / hop_sites
site_depth = np.arange(1, hop_sites) / hop_sites
coarse = []
for drop in (a, -a):
    total, delivered, _ = lattice(uniform, drop, steps=hop_sites)
    site_formula = np.mean(np.expm1(-drop * site_depth) / np.expm1(-drop))
    coarse.append(delivered / total)
    assert abs(coarse[-1] / site_formula - 1) < 1e-7

# Permanent trapping, blocking gate.
ratio = L / trap_length
eta_trap = np.tanh(ratio) / ratio
total, delivered, _ = lattice(uniform, gate_absorbs=False,
                              trap_rate=D / trap_length**2)
assert abs(delivered / total / eta_trap - 1) < 2e-3

# Mean arrival time, blocking gate.
time_H = L**2 / (3 * D)
assert abs(lattice(uniform, gate_absorbs=False)[2] / time_H - 1) < 2e-3

# Isotope ratio from one vibrational mode of the well.
mass_ratio = (const.physical_constants["deuteron mass"][0]
              / const.physical_constants["proton mass"][0])
classical_ratio = np.sqrt(mass_ratio)
quantum_D = quantum_H / classical_ratio
quantum_ratio = np.sinh(quantum_H / (2 * kT)) / np.sinh(quantum_D / (2 * kT))


def well_partition(relative_mass, thermal_energy):
    grid = np.linspace(-9, 9, 901)
    step = grid[1] - grid[0]
    kinetic = quantum_H / (2 * relative_mass * step**2)
    levels = eigh_tridiagonal(2 * kinetic + quantum_H * grid**2 / 2,
                              np.full(len(grid) - 1, -kinetic),
                              eigvals_only=True)
    return np.exp(-levels / thermal_energy).sum()


grid_ratio = well_partition(mass_ratio, kT) / well_partition(1.0, kT)
assert abs(grid_ratio / quantum_ratio - 1) < 2e-3
# High temperature must bring back the classical square-root law.
hot_ratio = well_partition(mass_ratio, 0.3) / well_partition(1.0, 0.3)
assert abs(hot_ratio / classical_ratio - 1) < 1e-2

# Diffusive capture by a sphere: radial solution started at its surface.
far = 1e4 * pair_radius
radial = solve_ivp(lambda r, y: [y[1], -2 * y[1] / r], (pair_radius, far),
                   [0.0, 1.0], rtol=1e-9, atol=1e-13)
sphere_rate = 4 * np.pi * pair_radius**2 * D / radial.y[0, -1]
assert abs(sphere_rate / (4 * np.pi * D * pair_radius) - 1) < 1e-3
pair_rate = 8 * np.pi * D * pair_radius


def paired_fraction(n_nm3, cells=100):
    """Nonlinear diffusion with pairing and a blocking gate."""
    h = L / cells

    def change(t, y):
        u = y[:cells]
        flux = np.zeros(cells + 1)
        flux[1:-1] = -D * np.diff(u) / h
        flux[-1] = 2 * D * u[-1] / h
        loss = pair_rate * n_nm3 * u**2
        return np.concatenate((-np.diff(flux) / h - loss,
                               [loss.mean(), flux[-1] / L]))

    y0 = np.concatenate((np.ones(cells), [0.0, 0.0]))
    run = solve_ivp(change, (0, 200), y0, method="BDF", rtol=1e-6, atol=1e-10)
    assert run.success
    assert abs(run.y[-1, -1] + run.y[-2, -1] - 1) < 1e-4
    return run.y[-2, -1]


n_nm3 = n_full / NM_PER_CM**3
pair_first = 4 * np.pi * pair_radius * n_nm3 * L**2 / 3
pair_full = paired_fraction(n_nm3)
assert abs(paired_fraction(n_nm3 / 100) / (pair_first / 100) - 1) < 1e-2
assert 0 < pair_full < pair_first

# Proton space charge between faces at fixed potential.
eps = permittivity_ratio * const.epsilon_0
charge_area = const.e * supply_cm2 * 1e4
face_field = charge_area / (2 * eps)
nodes = 200
step_m = L * 1e-9 / nodes
bands = np.ones((3, nodes - 1))
bands[1] = -2
source = np.full(nodes - 1, -charge_area / (L * 1e-9) / eps * step_m**2)
potential = np.concatenate(([0], solve_banded((1, 1), bands, source), [0]))
slope = (-3 * potential[0] + 4 * potential[1] - potential[2]) / (2 * step_m)
assert abs(slope / face_field - 1) < 1e-6

# Counting scatter: atoms placed at random, counted under equal squares.
mean_count = supply_nm2 * square_side**2
rng = np.random.default_rng(7)
squares = 100
atoms = int(round(n_nm3 * L * (squares * square_side)**2))
places = rng.random((atoms, 2)) * squares
counts = np.histogram2d(places[:, 0], places[:, 1], bins=squares,
                        range=[[0, squares], [0, squares]])[0]
# Sampling error of the standard deviation is below one percent.
assert abs(counts.std() / np.sqrt(mean_count) - 1) < 0.04

formula_units = density_g_cm3 / molar_mass * const.N_A


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("Required supply N", supply_cm2, "cm^-2")
show("Oxide thickness L", L, "nm")
show("Oxide thickness L, converted", L / NM_PER_CM, "cm")
show("Required mean, complete delivery", n_full, "cm^-3")
show("Same, converted", n_full * 1e-24, "angstrom^-3")
show("SiO2 mass density, rough input", density_g_cm3, "g/cm^3")
show("SiO2 formula units", formula_units, "cm^-3", 3)
show("Hydrogen per SiO2 unit", n_full / formula_units * 1e6, "ppm", 2)
show("Lateral spacing N^(-1/2)", supply_nm2**-0.5, "nm")
show("Side of sample square", square_side, "nm")
show("Mean atoms under square", mean_count)
show("Standard deviation of count", np.sqrt(mean_count))
show("Delivered fraction, absorbing gate, no field", eta_half)
show("Required mean, absorbing gate, no field", required(eta_half), "cm^-3")
show("Decay length of gate-piled profile", pile_length, "nm")
show("Delivered fraction, gate-piled", eta_pile, "", 3)
show("Required mean, gate-piled", required(eta_pile), "cm^-3", 3)
show("Temperature", temperature, "K")
show("Thermal energy kT", kT, "eV")
show("Oxide field", field_MV_cm, "MV/cm")
show("Oxide voltage", voltage, "V")
show("Energy drop over kT, a", a)
show("Delivered fraction, field toward Si", eta_toward)
show("Required mean, field toward Si", required(eta_toward), "cm^-3")
show("Delivered fraction, field away from Si", eta_away, "", 3)
show("Required mean, field away from Si", required(eta_away), "cm^-3", 3)
show("Hop length", hop_length, "nm", 3)
show("Energy drop per hop over kT", a / hop_sites, "", 3)
show("Hopping-lattice fraction, toward Si", coarse[0])
show("Hopping-lattice fraction, away from Si", coarse[1], "", 2)
show("Trapping length", trap_length, "nm")
show("Delivered fraction with trapping", eta_trap, "", 3)
show("Required mean with trapping", required(eta_trap), "cm^-3", 3)
show("Model diffusion coefficient of H", D, "nm^2/s")
show("Mean arrival time, H", time_H, "s", 3)
show("Deuteron/proton mass ratio", mass_ratio)
show("Classical ratio D_H/D_D", classical_ratio)
show("Mean arrival time, D, classical", time_H * classical_ratio, "s", 3)
show("Vibrational quantum of H", quantum_H, "eV")
show("Vibrational quantum of D", quantum_D, "eV", 3)
show("Quantized-well ratio D_H/D_D", quantum_ratio, "", 3)
show("Mean arrival time, D, quantized well", time_H * quantum_ratio, "s", 3)
show("Pairing radius", pair_radius, "nm")
show("Paired fraction, first order", 100 * pair_first, "%", 3)
show("Paired fraction, nonlinear run", 100 * pair_full, "%", 3)
show("Layer storing no hydrogen", dead_layer, "nm")
show("Required mean in remaining oxide", required(1, L - dead_layer),
     "cm^-3", 3)
show("Thickness error, plus or minus", thickness_error, "nm")
show("Required mean, thinner oxide", required(1, L - thickness_error),
     "cm^-3", 3)
show("Required mean, thicker oxide", required(1, L + thickness_error),
     "cm^-3", 3)
show("Relative permittivity of SiO2, rough input", permittivity_ratio)
show("Face field if all atoms are protons", face_field / 1e8, "MV/cm", 3)
show("Face field over applied field",
     100 * face_field / (field_MV_cm * 1e8), "%", 2)
print("done: every assertion held")
```

Output:

```
Required supply N: 1e+12 cm^-2
Oxide thickness L: 5 nm
Oxide thickness L, converted: 5e-07 cm
Required mean, complete delivery: 2e+18 cm^-3
Same, converted: 2e-06 angstrom^-3
SiO2 mass density, rough input: 2.2 g/cm^3
SiO2 formula units: 2.21e+22 cm^-3
Hydrogen per SiO2 unit: 91 ppm
Lateral spacing N^(-1/2): 10 nm
Side of sample square: 50 nm
Mean atoms under square: 25
Standard deviation of count: 5
Delivered fraction, absorbing gate, no field: 0.5
Required mean, absorbing gate, no field: 4e+18 cm^-3
Decay length of gate-piled profile: 1 nm
Delivered fraction, gate-piled: 0.193
Required mean, gate-piled: 1.04e+19 cm^-3
Temperature: 400 K
Thermal energy kT: 0.03447 eV
Oxide field: 5 MV/cm
Oxide voltage: 2.5 V
Energy drop over kT, a: 72.53
Delivered fraction, field toward Si: 0.9862
Required mean, field toward Si: 2.028e+18 cm^-3
Delivered fraction, field away from Si: 0.0138
Required mean, field away from Si: 1.45e+20 cm^-3
Hop length: 0.294 nm
Energy drop per hop over kT: 4.27
Hopping-lattice fraction, toward Si: 0.9991
Hopping-lattice fraction, away from Si: 0.00089
Trapping length: 10 nm
Delivered fraction with trapping: 0.924
Required mean with trapping: 2.16e+18 cm^-3
Model diffusion coefficient of H: 1 nm^2/s
Mean arrival time, H: 8.33 s
Deuteron/proton mass ratio: 1.999
Classical ratio D_H/D_D: 1.414
Mean arrival time, D, classical: 11.8 s
Vibrational quantum of H: 0.1 eV
Vibrational quantum of D: 0.0707 eV
Quantized-well ratio D_H/D_D: 1.66
Mean arrival time, D, quantized well: 13.8 s
Pairing radius: 0.3 nm
Paired fraction, first order: 6.28 %
Paired fraction, nonlinear run: 5.69 %
Layer storing no hydrogen: 0.5 nm
Required mean in remaining oxide: 2.22e+18 cm^-3
Thickness error, plus or minus: 0.2 nm
Required mean, thinner oxide: 2.08e+18 cm^-3
Required mean, thicker oxide: 1.92e+18 cm^-3
Relative permittivity of SiO2, rough input: 3.9
Face field if all atoms are protons: 0.232 MV/cm
Face field over applied field: 4.6 %
done: every assertion held
```
